# Chemical-potential bounds for sulfur-vacancy formation in MoS2, part 2

A large crystal or sheet of MoS$_2$ is in contact with surroundings that hold molybdenum and sulfur at chemical potentials $\mu_{\rm Mo}$ and $\mu_{\rm S}$. The problem is to find the range of $\mu_{\rm S}$ in which the host is stable, and the energy of a neutral sulfur vacancy across that range. Temperature $T$ and pressure are fixed, $k_B$ is the Boltzmann constant, and energies are in eV per atom or per formula unit.

The Gibbs energies per atom of bulk molybdenum and elemental sulfur are $\mu_{\rm Mo}^0$ and $\mu_{\rm S}^0$, and $g$ is that of MoS$_2$ per formula unit. The formation energy of the host is

$$
h=g-\mu_{\rm Mo}^0-2\mu_{\rm S}^0 .
$$

If $a$ molybdenum and $b$ sulfur atoms leave the surroundings and form a piece of a phase with Gibbs energy $G$, the total change is

$$
\Delta G_{\rm tot}=G-a\mu_{\rm Mo}-b\mu_{\rm S}.
$$

The phase does not form if this is non-negative. With $\Delta\mu_{\rm Mo}=\mu_{\rm Mo}-\mu_{\rm Mo}^0$ and $\Delta\mu_{\rm S}=\mu_{\rm S}-\mu_{\rm S}^0$, equilibrium with the host requires

$$
\Delta\mu_{\rm Mo}+2\Delta\mu_{\rm S}=h .
$$

Stability against the two elements then gives the elemental window

$$
\frac h2\le\Delta\mu_{\rm S}\le0 .
$$

Its lower end is called molybdenum-rich and its upper end sulfur-rich. The vacancy formation energy is

$$
E_f=D+\mu_{\rm S}=D+\mu_{\rm S}^0+\Delta\mu_{\rm S},
$$

where $D$ is the Gibbs energy of a piece of crystal with one sulfur vacancy minus that of the perfect piece, without the configurational entropy of placing the vacancy.

The numerical example uses round model energies, not measured or computed properties of the material: $\mu_{\rm Mo}^0=-10.00$ eV, $\mu_{\rm S}^0=-4.00$ eV, $g=-21.00$ eV and $D=7.00$ eV, so that $h=-3.00$ eV. Closed boxes with fixed numbers of atoms, whose Gibbs energy is minimized over the amounts of the phases, serve as a check.

## Competing phases, vapour pressure and vacancy density

The symbols carried over are these. The Gibbs energies $\mu_{\rm Mo}^0$ and $\mu_{\rm S}^0$ refer to one atom of bulk molybdenum and of elemental sulfur, $g$ refers to one formula unit of the MoS$_2$ host, and $h=g-\mu_{\rm Mo}^0-2\mu_{\rm S}^0$ is its formation energy. Chemical potentials are measured from the elements, $\Delta\mu_i=\mu_i-\mu_i^0$. Equilibrium with the host imposes $\Delta\mu_{\rm Mo}+2\Delta\mu_{\rm S}=h$, and stability against the two elements gives $h/2\le\Delta\mu_{\rm S}\le0$. A neutral sulfur vacancy costs $E_f=D+\mu_{\rm S}^0+\Delta\mu_{\rm S}$, where $D$ is the energy of the crystal with the vacancy minus that of the perfect crystal. The model values are $h=-3.00$ eV, $\mu_{\rm S}^0=-4.00$ eV and $D=7.00$ eV.

The elemental bounds are necessary for equilibrium. They are also sufficient if no further phase forms inside them. To see what a further phase does, consider a compound Mo$_a$S$_b$ with Gibbs energy $g_c$ per formula unit. It does not form from the surroundings if

$$
g_c-a\mu_{\rm Mo}-b\mu_{\rm S}\ge0 .
$$

Define its formation energy from the elements by $h_c=g_c-a\mu_{\rm Mo}^0-b\mu_{\rm S}^0$. Writing each chemical potential as its reference plus $\Delta\mu_i$ gives

$$
h_c-a\Delta\mu_{\rm Mo}-b\Delta\mu_{\rm S}\ge0 .
$$

Equilibrium with the host allows $\Delta\mu_{\rm Mo}$ to be replaced by $h-2\Delta\mu_{\rm S}$:

$$
h_c-ah+2a\Delta\mu_{\rm S}-b\Delta\mu_{\rm S}\ge0,
$$

and therefore

$$
(2a-b)\,\Delta\mu_{\rm S}\ge ah-h_c .
$$

The sign of $2a-b$ decides what kind of bound this is. A compound poorer in sulfur than the host has $b<2a$. Division by a positive number then gives a lower bound,

$$
\Delta\mu_{\rm S}\ge\frac{ah-h_c}{2a-b}\qquad(b<2a).
$$

A compound richer in sulfur has $b>2a$. Division by the negative number $2a-b$ reverses the inequality and gives an upper bound,

$$
\Delta\mu_{\rm S}\le\frac{h_c-ah}{b-2a}\qquad(b>2a).
$$

The elements are special cases. Bulk molybdenum has $a=1$, $b=0$, $h_c=0$ and returns $\Delta\mu_{\rm S}\ge h/2$. Elemental sulfur has $a=0$, $b=1$, $h_c=0$ and returns $\Delta\mu_{\rm S}\le0$. If no competing phase has the composition of the host, the true window runs from the largest of all lower bounds to the smallest of all upper bounds.

For Mo$_2$S$_3$, $a=2$ and $b=3$, so that $2a-b=1$ and

$$
\Delta\mu_{\rm S}\ge2h-h_c .
$$

This is stricter than the bound from metallic molybdenum if $2h-h_c>h/2$, that is, if

$$
h_c<\frac{3h}{2}.
$$

The condition has a simple reading. One unit of Mo$_2$S$_3$ could separate into $3/2$ units of MoS$_2$ and half an atom of molybdenum, whose combined formation energy is $3h/2$. The compound matters if it is stable against that separation. A sulfur-rich compound that lowers the upper bound can close the window sooner, but when elemental sulfur sets the upper bound, the window disappears if the lower bound exceeds zero, that is, if $h_c<2h$. In that case two units of MoS$_2$ lower their energy by turning into Mo$_2$S$_3$ and elemental sulfur.

With $h=-3.00$ eV these thresholds are $-4.50$ eV and $-6.00$ eV. A model Mo$_2$S$_3$ with $h_c=-5.00$ eV lies between them and gives

$$
\Delta\mu_{\rm S}\ge2(-3.00)-(-5.00)=-1.00\ \text{eV}.
$$

The window shrinks from $1.50$ eV to $1.00$ eV, and the lowest vacancy energy rises from $1.50$ eV to $7.00-4.00-1.00=2.00$ eV. At this limit $\Delta\mu_{\rm Mo}=-3.00+2.00=-1.00$ eV, so the surroundings are still well short of precipitating the metal. Quoting the elemental limit would here underestimate the smallest equilibrium vacancy energy by $0.50$ eV.

On the other side, a model MoS$_3$ has $a=1$, $b=3$ and gives $\Delta\mu_{\rm S}\le h_c-h$. For $h_c=-3.30$ eV the upper bound is $-0.30$ eV, and elemental sulfur is no longer the limiting phase. Minimizing the energy of closed boxes that include these compounds gives the same two limits.

The remaining case is $b=2a$, a phase with the composition of the host. The chemical potential drops out of the inequality, which becomes

$$
h_c\ge ah .
$$

Such a phase does not move an end of the window. Either it leaves the window untouched or it removes it altogether. This matters for a single sheet of MoS$_2$, because stacking sheets into the bulk crystal lowers the energy per formula unit. If stacking is allowed, the free sheet is unstable at every $\Delta\mu_{\rm S}$, and no choice of sulfur supply can repair this.

The window for a sheet is therefore a statement about constrained equilibrium: atoms are exchanged at the edge, while stacking is kinetically blocked. Under that constraint $g$ must be the value for the sheet. If the bulk value is used instead, which is lower by the stacking energy $w>0$ per formula unit, $h$ falls by $w$ and the elemental lower bound falls by $w/2$. This shift is small compared with the width of the elemental window when $w\ll|h|$, although the corresponding pressure limit changes by the factor $e^{-w/k_BT}$. A bound set by a compound shifts differently: $2h-h_c$ for Mo$_2$S$_3$ falls by $2w$, which changes the pressure limit by $e^{-4w/k_BT}$, and $h_c-h$ for MoS$_3$ rises by $w$. In a window narrowed by such phases these shifts need not be small compared with its width. The choice should be the same in $h$ and in the statement of which crystal is in equilibrium.

A scan of $\Delta\mu_{\rm S}$ that tests each phase separately confirms these cases. A weakly bound Mo$_2$S$_3$ leaves the elemental window unchanged, a more strongly bound one narrows it, and one below the second threshold removes it. A stacked crystal of lower energy also removes it.

The defective host can itself be treated as a competing phase. Let a cell of $m$ formula units contain one vacancy, so that $a=m$, $b=2m-1$ and its Gibbs energy is $mg+D$. Its formation energy is

$$
h_c=mg+D-m\mu_{\rm Mo}^0-(2m-1)\mu_{\rm S}^0
=mh+D+\mu_{\rm S}^0 .
$$

The last form follows because $-(2m-1)\mu_{\rm S}^0=-2m\mu_{\rm S}^0+\mu_{\rm S}^0$. Since $2a-b=1$, the lower bound is

$$
\Delta\mu_{\rm S}\ge mh-h_c=-(D+\mu_{\rm S}^0),
$$

which is the same as $E_f\ge0$. This comparison leaves out the configurational entropy of the vacancies. At finite temperature they are already numerous when $E_f$ is comparable to $k_BT$, so the limit is not sharp. A negative vacancy energy inside the elemental window says that the nearly perfect host assumed in the calculation is unstable there. It gives way to a state poorer in sulfur, whose structure depends on how the vacancies interact.

With the model value $D=5.00$ eV, the vacancy energy vanishes at $\Delta\mu_{\rm S}=-(5.00-4.00)=-1.00$ eV. The elemental window would have extended to $-1.50$ eV, where the formula gives $E_f=-0.50$ eV. Between these two values the nearly perfect host is not the equilibrium state. It may be replaced by another phase or, if the vacancies repel each other, pass continuously into a sulfur-deficient crystal of the same structure. A constant $D$ cannot hold up to high density: a sheet stripped of all its sulfur would have the energy $g+2D=-11.00$ eV per molybdenum atom, below that of bulk molybdenum. The cell size $m$ has dropped out because $D$ was taken to be independent of it. When vacancies are dense they interact, $D$ depends on their arrangement, and the actual boundary must be found from the free energies of the competing states, ordered or disordered.

The bounds can be turned into a sulfur pressure. Let the surroundings contain S$_2$ vapour that behaves as an ideal gas with partial pressure $p$. Its chemical potential per molecule is

$$
\mu_{{\rm S}_2}=\phi(T)+k_BT\ln\frac p{p_{\rm ref}},
$$

where $\phi(T)$ is its value at the reference pressure $p_{\rm ref}$, $T$ is the temperature and $k_B$ the Boltzmann constant. A molecule supplies two atoms, so $2\mu_{\rm S}=\mu_{{\rm S}_2}$. Let $p_{\rm sat}$ be the S$_2$ partial pressure in equilibrium with condensed elemental sulfur. There $\mu_{\rm S}=\mu_{\rm S}^0$ and

$$
2\mu_{\rm S}^0=\phi(T)+k_BT\ln\frac{p_{\rm sat}}{p_{\rm ref}} .
$$

Subtracting this from the relation at pressure $p$ removes $\phi$ and $p_{\rm ref}$:

$$
\Delta\mu_{\rm S}=\frac{k_BT}{2}\ln\frac p{p_{\rm sat}} .
$$

The pressure dependence of the condensed phases has been neglected. The upper bound is $p=p_{\rm sat}$. At the lower bound, $\Delta\mu_{\rm S}=h/2$ gives $k_BT\ln(p/p_{\rm sat})=h$, so the elemental window becomes

$$
e^{h/k_BT}\le\frac p{p_{\rm sat}}\le1 .
$$

The factor one half in the bound and the two atoms in the molecule cancel, leaving the full formation energy in the exponent. This is as it should be, since one S$_2$ molecule and one molybdenum atom make one formula unit.

Take the model energies to be Gibbs energies at $700$ K, where $k_BT=0.06032$ eV. Then

$$
\ln\frac p{p_{\rm sat}}=\frac{-3.00}{0.06032}=-49.73,
\qquad
\frac p{p_{\rm sat}}=2.5\times10^{-22}.
$$

A modest range of chemical potential thus corresponds to many decades of pressure, because $|h|$ is much larger than $k_BT$. For $p_{\rm sat}$ of at most 1 bar the lower limit lies at or below $2.5\times10^{-17}$ Pa, a few thousand molecules per cubic metre. Such a pressure labels a chemical potential; S$_2$ vapour this thin strikes the surface too rarely to serve as the reservoir at that end.

The pressure limit can also be obtained by minimizing the free energy of a closed volume. The gas term is the ideal-gas free energy, whose derivative with respect to the number of molecules is the chemical potential used above, so this route checks the counting of atoms and energies, not the gas law. Put $n$ molecules of S$_2$ in a fixed volume, with $n_{\rm tot}-n$ further pairs of sulfur atoms bound in a solid at energy $\varepsilon$ per pair. If $n_{\rm ref}$ is the number of molecules at the reference pressure, the free energy is

$$
F(n)=n\left[\phi+k_BT\left(\ln\frac n{n_{\rm ref}}-1\right)\right]
+(n_{\rm tot}-n)\,\varepsilon .
$$

Differentiating the product $n\ln n$ produces an extra $k_BT$, which cancels the $-k_BT$ in the bracket. The minimum is at

$$
\phi+k_BT\ln\frac n{n_{\rm ref}}=\varepsilon .
$$

With excess molybdenum, binding a pair converts one metal atom into MoS$_2$, so $\varepsilon=g-\mu_{\rm Mo}^0$. With condensed sulfur present, $\varepsilon=2\mu_{\rm S}^0$. The difference of these two values is $h$, and $n$ is proportional to $p$ at fixed volume and temperature, so the logarithm of the pressure ratio is $h/k_BT$. Direct numerical minimization of $F$ in the two cases gives $-49.73$ as well.

Sulfur vapour also contains larger molecules. This does not alter the result if $p$ and $p_{\rm sat}$ both mean the partial pressure of S$_2$; the total pressure would not obey the same relation. The upper limit further assumes that condensed sulfur can exist under the chosen conditions. If the total pressure is too low for condensation, the vapour reaches its own largest $\mu_{\rm S}$ below $\mu_{\rm S}^0$, and the accessible part of the window ends there.

The vacancy energy determines an equilibrium density. Let there be $N$ sulfur sites and let vacancies be independent, each costing $E_f$. There are $\binom Nn$ ways of placing $n$ of them, so the sum over all states is

$$
Z=\sum_{n=0}^{N}\binom Nn e^{-nE_f/k_BT}
=\left(1+e^{-E_f/k_BT}\right)^N .
$$

The mean number is the derivative of $-\ln Z$ with respect to $E_f/k_BT$. Dividing it by $N$ gives the fraction of vacant sites,

$$
x=\frac{e^{-E_f/k_BT}}{1+e^{-E_f/k_BT}}
=\frac1{1+e^{E_f/k_BT}} .
$$

For $E_f\gg k_BT$ this reduces to $x\simeq e^{-E_f/k_BT}$. The ratio of the fractions at the two ends of the elemental window is then

$$
\frac{x_{\rm Mo\text{-}rich}}{x_{\rm S\text{-}rich}}\simeq e^{|h|/2k_BT}.
$$

At $700$ K the model gives $x=2.5\times10^{-22}$ at the sulfur-rich end, where $E_f=3.00$ eV, and $x=1.6\times10^{-11}$ at the molybdenum-rich end, where $E_f=1.50$ eV. The ratio is $6.3\times10^{10}$. The sulfur-rich fraction equals the limiting pressure ratio to the digits shown. This is an accident of the chosen parameters, for which $D+\mu_{\rm S}^0$ happens to equal $|h|$.

Between the limits, inserting $\Delta\mu_{\rm S}=(k_BT/2)\ln(p/p_{\rm sat})$ into the dilute formula gives

$$
x\simeq e^{-(D+\mu_{\rm S}^0)/k_BT}\left(\frac p{p_{\rm sat}}\right)^{-1/2}.
$$

The exponent $-1/2$ reflects that the release of one S$_2$ molecule leaves two vacancies behind. A hundredfold reduction of the S$_2$ partial pressure, which is not the total pressure where larger molecules are abundant, raises the vacancy fraction tenfold, as long as the host remains stable and the vacancies remain dilute and neutral.

These densities presuppose that sulfur is exchanged fast enough to reach equilibrium. Vacancies made by irradiation, or frozen in when a crystal cools, are not limited by them. The exponential also magnifies errors: an error of $k_BT$ in $E_f$ changes a dilute fraction by a factor $e$. An error in $h$ enters the elemental lower bound on $\Delta\mu_{\rm S}$ with a factor one half, but the corresponding pressure limit contains the full $h$ in its exponent, so an error of $k_BT$ in $h$ changes the limit on $p/p_{\rm sat}$ by a factor $e$. The absolute pressure at that limit obeys $\mu_{{\rm S}_2}=g-\mu_{\rm Mo}^0$, which does not contain $\mu_{\rm S}^0$. With Mo$_2$S$_3$ as the limiting phase, the bound $2h-h_c$ carries twice the error of $h$, less that of $h_c$, so the two formation energies should come from the same level of theory.

## Table of computed values

```
MODEL INPUTS
mu_Mo0 = -10.00 eV per atom
mu_S0 = -4.00 eV per atom
host Gibbs energy g = -21.00 eV per formula unit
vacancy cell difference D = 7.00 eV
temperature = 700 K
k_B T = 0.06032 eV
ELEMENTAL WINDOW
formation energy h = -3.00 eV per formula unit
lower bound of dmu_S = -1.50 eV = -2.4033e-19 J
upper bound of dmu_S = 0.00 eV
box with excess Mo: mu_S = -5.5000 eV
box with excess S: mu_S = -4.0000 eV
VACANCY ENERGY ACROSS THE WINDOW
S-rich: dmu_S = 0.00 eV, dmu_Mo = -3.00 eV, E_f = 3.00 eV
middle: dmu_S = -0.75 eV, dmu_Mo = -1.50 eV, E_f = 2.25 eV
Mo-rich: dmu_S = -1.50 eV, dmu_Mo = 0.00 eV, E_f = 1.50 eV
closed box, S-rich: E_f = 3.0000 eV
closed box, Mo-rich: E_f = 1.5000 eV
PRESSURE AND VACANCY FRACTION
ln(p/p_sat) at Mo-rich limit, formula = -49.734
ln(p/p_sat) at Mo-rich limit, minimization = -49.734
p/p_sat at Mo-rich limit = 2.52e-22
vacancy site fraction, S-rich = 2.52e-22
vacancy site fraction, Mo-rich = 1.59e-11
ratio Mo-rich to S-rich = 6.30e+10
COMPETING PHASES
model Mo2S3 formation energy = -5.00 eV per formula unit
Mo2S3 narrows the window below h_c = -4.50 eV
Mo2S3 removes the window below h_c = -6.00 eV
lower bound of dmu_S with Mo2S3 = -1.00 eV
lowest E_f with Mo2S3 = 2.00 eV
model MoS3 formation energy = -3.30 eV per formula unit
upper bound of dmu_S with MoS3 = -0.30 eV
cheap-vacancy case: D = 5.00 eV
cheap-vacancy case: E_f = 0 at dmu_S = -1.00 eV
```
